# The mean radiative force on a two-level atom: a numerical check

```python
"""Mean radiative force on a two-level atom at rest in a monochromatic field.

Result under test:
  F = -hbar grad(phi) (Gamma/2) s/(1+s) - grad U,
  U = (hbar delta/2) ln(1+s),   s = (Omega^2/2)/(delta^2 + Gamma^2/4).
Coupling: hbar Omega(r) cos(omega t + phi(r)) (|e><g| + |g><e|).
delta = omega - omega0 (field minus atom), Gamma = decay rate of |e>.
W = Omega exp(-i phi) is the complex Rabi frequency.
Tests use hbar = Gamma = 1 and lengths in 1/k; the example uses Gaussian units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm

ID2 = np.eye(2)
EXC = np.diag([1.0, 0.0])                      # |e><e|, basis order (e, g)
LOWER = np.array([[0.0, 0.0], [1.0, 0.0]])     # |g><e|
SIGMA_X = LOWER + LOWER.T


def commutator_map(h):
    """Matrix of rho -> -i[h, rho] for row-ordered rho."""
    return -1j * (np.kron(h, ID2) - np.kron(ID2, h.T))


DECAY = (np.kron(LOWER, LOWER) - 0.5 * np.kron(EXC, ID2)
         - 0.5 * np.kron(ID2, EXC))


def saturation(rabi, delta):
    return 0.5 * rabi**2 / (delta**2 + 0.25)


def steady_coherence(W, delta):
    """rho_eg and rho_ee in the rotating frame, by linear solution."""
    h = -delta * EXC + 0.5 * np.array([[0, W], [np.conj(W), 0]])
    m = commutator_map(h) + DECAY
    m[0] = [1, 0, 0, 1]
    rho = np.linalg.solve(m, np.array([1, 0, 0, 0], complex))
    return rho[1], rho[0].real


def full_force(W, gradW, delta, omega, nmax=4):
    """Cycle-averaged force with counter-rotating terms kept."""
    orders = range(-nmax, nmax + 1)
    size = 4 * len(orders)
    m = np.zeros((size, size), complex)
    static = commutator_map((omega - delta) * EXC) + DECAY
    drive = commutator_map(SIGMA_X)
    for i, n in enumerate(orders):
        row = slice(4 * i, 4 * i + 4)
        m[row, row] = static + 1j * n * omega * np.eye(4)
        if i > 0:
            m[row, 4 * i - 4:4 * i] = 0.5 * W * drive
        if i < len(orders) - 1:
            m[row, 4 * i + 4:4 * i + 8] = 0.5 * np.conj(W) * drive
    zero = 4 * nmax
    m[zero] = 0
    m[zero, zero] = m[zero, zero + 3] = 1
    rhs = np.zeros(size, complex)
    rhs[zero] = 1
    sol = np.linalg.solve(m, rhs)
    first = sol[4 * (nmax + 1):4 * (nmax + 2)]
    return -np.real(np.conj(gradW) * (first[1] + first[2]))


# ---- field: unequal counterpropagating waves with a Gaussian profile ----
DELTA, RABI0, WIDTH, BACK = -2.0, 3.0, 2.0, 0.4


def field(r):
    x, z = r
    return (RABI0 * np.exp(-x**2 / WIDTH**2)
            * (np.exp(1j * z) + BACK * np.exp(-1j * z)))


def central_gradient(f, r, h=1e-4):
    steps = h * np.eye(2)
    return np.array([(f(r + d) - f(r - d)) / (2 * h) for d in steps])


def potential(r):
    return 0.5 * DELTA * np.log(1 + saturation(abs(field(r)), DELTA))


def formula_force(r, h=1e-4):
    s = saturation(abs(field(r)), DELTA)
    grad_phi = np.array([-np.angle(field(r + d) / field(r - d)) / (2 * h)
                         for d in h * np.eye(2)])
    return -grad_phi * 0.5 * s / (1 + s) - central_gradient(potential, r)


# ---- test 1: force without the rotating-wave approximation ----
points = [np.array(p) for p in [(0.7, 0.3), (1.1, -0.9), (-0.5, 2.0)]]
frequencies = [1e2, 1e3, 1e4]
rwa_error = []
for omega in frequencies:
    errs = []
    for r in points:
        ref = formula_force(r)
        num = full_force(field(r), central_gradient(field, r), DELTA, omega)
        errs.append(np.linalg.norm(num - ref) / np.linalg.norm(ref))
    rwa_error.append(max(errs))
assert rwa_error[2] < 2e-3
assert 8.5 < rwa_error[1] / rwa_error[2] < 11.5

# ---- test 2: closed-loop work of the two parts of the force ----
nodes, weights = np.polynomial.legendre.leggauss(24)
corners = [np.array(c) for c in [(0.2, 0.0), (1.2, 0.0), (1.2, 1.0), (0.2, 1.0)]]
loop_dip = loop_dis = 0.0
for a, b in zip(corners, corners[1:] + corners[:1]):
    for t, wt in zip(nodes, weights):
        r = 0.5 * (a + b) + 0.5 * t * (b - a)
        W, gW = field(r), central_gradient(field, r)
        coh = steady_coherence(W, DELTA)[0] * np.conj(W) / abs(W)
        grad_amp = np.real(np.conj(W) * gW) / abs(W)
        grad_phi = -np.imag(gW / W)
        step = 0.5 * wt * (b - a)
        loop_dip += -coh.real * grad_amp @ step
        loop_dis += abs(W) * coh.imag * grad_phi @ step
assert abs(loop_dip) < 1e-7
assert abs(loop_dis) > 1e-2

# ---- test 3: work on an atom dragged slowly to the centre of a beam ----
drag_delta, drag_rabi, start = -1.0, 1.0, -3.0


def dragged_work(speed):
    def rhs(t, y):
        u, v, pe, _ = y
        x = start + speed * t
        rabi = drag_rabi * np.exp(-x**2)
        slope = -2 * x * rabi
        return [-0.5 * u - drag_delta * v,
                drag_delta * u - 0.5 * v - 0.5 * rabi * (1 - 2 * pe),
                -pe - rabi * v,
                -u * slope * speed]
    sol = solve_ivp(rhs, (0, -start / speed), [0, 0, 0, 0],
                    rtol=1e-9, atol=1e-12, max_step=1.0)
    return sol.y[3, -1]


def drag_potential(x):
    s = saturation(drag_rabi * np.exp(-x**2), drag_delta)
    return 0.5 * drag_delta * np.log(1 + s)


drag_expected = drag_potential(start) - drag_potential(0.0)
speeds = [0.02, 0.01]
drag_works = [dragged_work(v) for v in speeds]
drag_errors = [w - drag_expected for w in drag_works]
assert abs(drag_errors[0] / drag_errors[1] - 2) < 0.2
assert abs(drag_errors[1]) < 0.02 * drag_expected

# ---- test 4: quantized momentum with random recoil, plane wave ----
cosines, cw = np.polynomial.legendre.leggauss(12)
azimuth = 2 * np.pi * np.arange(16) / 16
pattern = np.array([np.mean(1 - (1 - c**2) * np.cos(azimuth)**2)
                    for c in cosines])
norm = cw @ pattern
recoil_mean = cw @ (pattern * cosines) / norm
recoil_square = cw @ (pattern * cosines**2) / norm
assert abs(recoil_mean) < 1e-12
emission = {1: 0.5 * (recoil_square + recoil_mean), 0: 1 - recoil_square,
            -1: 0.5 * (recoil_square - recoil_mean)}
lad_delta, lad_rabi, recoil_freq, levels = -0.5, 1.0, 1e-4, 60
lad = np.zeros((4 * levels, 4 * levels))
for n in range(levels):
    g, e, cr, ci = range(4 * n, 4 * n + 4)     # |g,n>, |e,n+1>, coherence
    gap = -lad_delta + recoil_freq * (2 * n + 1)
    lad[g, ci] += lad_rabi
    lad[e, e] -= 1
    lad[e, ci] -= lad_rabi
    lad[cr, cr] -= 0.5
    lad[cr, ci] += gap
    lad[ci, ci] -= 0.5
    lad[ci, cr] -= gap
    lad[ci, g] -= 0.5 * lad_rabi
    lad[ci, e] += 0.5 * lad_rabi
    for u, prob in emission.items():
        source = n + u - 1
        if 0 <= source < levels:
            lad[g, 4 * source + 1] += prob
interval = 20.0
propagate = expm(lad * interval)
state = np.zeros(4 * levels)
state[0] = 1
early = propagate @ state
late = propagate @ early
index = np.arange(levels)


def mean_momentum(y):
    return index @ y[0::4] + (index + 1) @ y[1::4]


assert abs(late[0::4].sum() + late[1::4].sum() - 1) < 1e-8
ladder_force = (mean_momentum(late) - mean_momentum(early)) / interval
lad_s = saturation(lad_rabi, lad_delta)
ladder_formula = 0.5 * lad_s / (1 + lad_s)
assert abs(ladder_force / ladder_formula - 1) < 4e-3

# ---- test 5: deviations from steady state shrink at least as fast as exp(-Gamma t/2) ----
rng = np.random.default_rng(1)
worst = 0.0
for _ in range(200):
    d, o, t = rng.uniform(-5, 5), rng.uniform(0, 8), rng.uniform(0.1, 6)
    # columns of the propagator from the master equation, not the Bloch form
    gen = commutator_map(-d * EXC + 0.5 * o * SIGMA_X) + DECAY
    prop = expm(gen * t)
    paulis = [SIGMA_X, np.array([[0, -1j], [1j, 0]]), np.diag([1.0, -1.0])]
    bloch = np.array([[0.5 * np.trace(p @ (prop @ q.reshape(4)).reshape(2, 2)).real
                       for q in paulis] for p in paulis])
    worst = max(worst, np.linalg.norm(bloch, 2) * np.exp(0.5 * t))
assert worst < 1 + 1e-9

# ---- worked example in Gaussian units ----
hbar = const.hbar * 1e7                        # erg s
k_boltz = const.k * 1e7                        # erg/K
wavelength = 600e-7                            # cm
gamma = 2 * np.pi * 1e7                        # 1/s
waist = 10e-4                                  # cm
peak = 100.0                                   # peak Rabi frequency / Gamma
k = 2 * np.pi / wavelength
print(f"wavelength = {wavelength:.2e} cm; wave number k = {k:.4e} 1/cm")
print(f"Gamma = {gamma:.4e} 1/s; beam radius w = {waist:.1e} cm")
print(f"peak Rabi frequency = {peak:.0f} Gamma = {peak * gamma:.4e} 1/s")
print(f"neglected axial phase correction 2/(k w)^2 = {2 / (k * waist)**2:.2e}")
print(f"largest scattering force hbar k Gamma/2 = {hbar * k * gamma / 2:.4e} dyn")
for det in (-50.0, -1000.0):
    s_axis = saturation(peak, det)
    depth = 0.5 * hbar * det * gamma * np.log(1 + s_axis)
    shift = hbar * gamma * peak**2 / (4 * det)
    rate = 0.5 * gamma * s_axis / (1 + s_axis)
    x = 0.5                                    # in units of w
    s_x = s_axis * np.exp(-2 * x**2)
    f_dip = 0.5 * hbar * det * gamma * 4 * x / waist * s_x / (1 + s_x)
    f_sc = hbar * k * 0.5 * gamma * s_x / (1 + s_x)
    rabi_x = peak * np.exp(-x**2)
    h = 1e-5
    slope = peak * (np.exp(-(x + h)**2) - np.exp(-(x - h)**2)) / (2 * h)
    coh, pe = steady_coherence(rabi_x, det)
    assert abs(-hbar * gamma * coh.real * slope / waist / f_dip - 1) < 1e-6
    assert abs(-hbar * k * gamma * rabi_x * coh.imag / f_sc - 1) < 1e-6
    assert abs(pe / (0.5 * s_x / (1 + s_x)) - 1) < 1e-6
    print(f"--- detuning delta = {det:.0f} Gamma = {det * gamma:.4e} 1/s")
    print(f"s on axis = {s_axis:.5f}; s at x = w/2: {s_x:.5f}")
    print(f"U on axis = {depth:.4e} erg; U/kB = {1e3 * depth / k_boltz:.4f} mK")
    print(f"light-shift limit hbar Omega^2/(4 delta) = {shift:.4e} erg")
    print(f"ratio U / light-shift limit = {depth / shift:.4f}")
    print(f"scattering rate on axis = {rate:.4e} 1/s")
    print(f"dipole force at x = w/2: {f_dip:.4e} dyn = {f_dip * 1e-5:.4e} N")
    print(f"scattering force at x = w/2: {f_sc:.4e} dyn = {f_sc * 1e-5:.4e} N")
    print(f"ratio |dipole| / scattering at x = w/2 = {abs(f_dip) / f_sc:.4f}")

print("--- tests (hbar = Gamma = k = 1)")
print(f"two-wave field: delta = {DELTA}, forward Rabi = {RABI0}, "
      f"backward/forward = {BACK}, w = {WIDTH}")
for omega, err in zip(frequencies, rwa_error):
    print(f"omega = {omega:.0f} Gamma: relative force deviation = {err:.2e}")
print(f"loop work, dipole part = {loop_dip:.1e} hbar Gamma")
print(f"loop work, dissipative part = {loop_dis:.5f} hbar Gamma")
print(f"drag: delta = {drag_delta} Gamma, peak Rabi = {drag_rabi} Gamma")
print(f"drag: potential drop = {drag_expected:.6f} hbar Gamma")
for v, w in zip(speeds, drag_works):
    print(f"drag: speed {v} w Gamma, work = {w:.6f} hbar Gamma")
print(f"recoil: delta = {lad_delta} Gamma, Rabi = {lad_rabi} Gamma, "
      f"hbar k^2/2M = {recoil_freq} Gamma")
print(f"recoil: mean emitted cosine = {abs(recoil_mean):.1e}, "
      f"mean square = {recoil_square:.4f}")
print(f"recoil: force from momentum gain = {ladder_force:.5f} hbar k Gamma")
print(f"recoil: force from formula = {ladder_formula:.5f} hbar k Gamma")
print(f"relaxation: largest norm times exp(Gamma t/2) = {worst:.6f}")
print("verified")
```

Output:

```
wavelength = 6.00e-05 cm; wave number k = 1.0472e+05 1/cm
Gamma = 6.2832e+07 1/s; beam radius w = 1.0e-03 cm
peak Rabi frequency = 100 Gamma = 6.2832e+09 1/s
neglected axial phase correction 2/(k w)^2 = 1.82e-04
largest scattering force hbar k Gamma/2 = 3.4694e-15 dyn
--- detuning delta = -50 Gamma = -3.1416e+09 1/s
s on axis = 1.99980; s at x = w/2: 1.21294
U on axis = -1.8198e-18 erg; U/kB = -13.1805 mK
light-shift limit hbar Omega^2/(4 delta) = -3.3130e-18 erg
ratio U / light-shift limit = 0.5493
scattering rate on axis = 2.0943e+07 1/s
dipole force at x = w/2: -1.8159e-15 dyn = -1.8159e-20 N
scattering force at x = w/2: 1.9016e-15 dyn = 1.9016e-20 N
ratio |dipole| / scattering at x = w/2 = 0.9549
--- detuning delta = -1000 Gamma = -6.2832e+10 1/s
s on axis = 0.00500; s at x = w/2: 0.00303
U on axis = -1.6524e-19 erg; U/kB = -1.1968 mK
light-shift limit hbar Omega^2/(4 delta) = -1.6565e-19 erg
ratio U / light-shift limit = 0.9975
scattering rate on axis = 1.5630e+05 1/s
dipole force at x = w/2: -2.0034e-16 dyn = -2.0034e-21 N
scattering force at x = w/2: 1.0490e-17 dyn = 1.0490e-22 N
ratio |dipole| / scattering at x = w/2 = 19.0986
--- tests (hbar = Gamma = k = 1)
two-wave field: delta = -2.0, forward Rabi = 3.0, backward/forward = 0.4, w = 2.0
omega = 100 Gamma: relative force deviation = 1.86e-02
omega = 1000 Gamma: relative force deviation = 1.91e-03
omega = 10000 Gamma: relative force deviation = 1.91e-04
loop work, dipole part = 7.7e-11 hbar Gamma
loop work, dissipative part = -0.05007 hbar Gamma
drag: delta = -1.0 Gamma, peak Rabi = 1.0 Gamma
drag: potential drop = 0.168236 hbar Gamma
drag: speed 0.02 w Gamma, work = 0.165872 hbar Gamma
drag: speed 0.01 w Gamma, work = 0.167060 hbar Gamma
recoil: delta = -0.5 Gamma, Rabi = 1.0 Gamma, hbar k^2/2M = 0.0001 Gamma
recoil: mean emitted cosine = 1.1e-17, mean square = 0.4000
recoil: force from momentum gain = 0.24962 hbar k Gamma
recoil: force from formula = 0.25000 hbar k Gamma
relaxation: largest norm times exp(Gamma t/2) = 1.000000
verified
```
